# Strain shifts of Γ and L valleys around a screw dislocation

**Question**

I am working out how dislocations disturb electrons in Ge and III-V channels. For a straight screw dislocation I am asked to show, from isotropic elasticity, that Γ-valley electrons have no first-order dilatational coupling, and then to find the energy shifts of the four L valleys.

I know that the displacement is along the line, but I don't see why a strong shear should leave Γ alone and still move L. I also get lost in the geometry: the cube axes, the $\langle111\rangle$ valley axes and the dislocation frame are all different. Does the local lattice rotation enter? And for a $[110]$ screw in germanium, how large are the shifts some 10 nm from the line, and can I trust them?

**Answer**

Take the strain first, then ask which parts of it each valley can feel at first order.

**The displacement**

Let the line lie along the unit vector $\mathbf t$, which is also the $z$ axis. The crystal is infinite, linear and isotropic, and we stay outside the core. A screw displaces material along its line by an amount independent of $z$:

$$\mathbf u=w(x,y)\,\mathbf t .$$

Hence $\nabla\cdot\mathbf u=\partial_z w=0$. With Lamé constants $\lambda,\mu$, equilibrium requires

$$\mu\nabla^2\mathbf u+(\lambda+\mu)\nabla(\nabla\cdot\mathbf u)=0
\quad\Rightarrow\quad \nabla^2w=0 .$$

My sign convention is that $w$ rises by $b$ on a counter-clockwise circuit, seen with $\mathbf t$ pointing at you. An axially symmetric strain means $\nabla w=g_r(r)\hat{\mathbf r}+g_\varphi(r)\hat{\boldsymbol\varphi}$. The circuit condition gives $2\pi r g_\varphi=b$. Laplace's equation gives $(rg_r)'=0$, so $g_r=c/r$. This radial part would carry a force $2\pi r\,\mu g_r=2\pi\mu c$ per unit length along the line. No such force is applied, so $c=0$. Therefore

$$w=\frac{b\varphi}{2\pi},\qquad \nabla w=\frac{b}{2\pi r}\hat{\boldsymbol\varphi}.$$

With tensor (not engineering) shear strains, $\varepsilon_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i)$, this becomes

$$\boldsymbol\varepsilon=\frac{b}{4\pi r}
(\hat{\boldsymbol\varphi}\mathbf t+\mathbf t\hat{\boldsymbol\varphi}),
\qquad
\operatorname{Tr}\boldsymbol\varepsilon=
\frac{b}{2\pi r}\hat{\boldsymbol\varphi}\cdot\mathbf t=0 .$$

The trace is the same in every frame, so rotating to cube axes cannot create a dilatation.

**Why Γ does not respond at first order**

To first order in strain, a band edge that is non-degenerate apart from spin moves by $\delta E=D_{ij}\varepsilon_{ij}$, with $D$ symmetric. The tensor $D$ can include the relaxation of the two sublattices. At Γ it must be unchanged by every operation of the cubic point group.

Use cube axes 1, 2, 3. A twofold rotation about axis 1 reverses $D_{12}$ and $D_{13}$, so both vanish. The rotation about axis 2 removes $D_{23}$. A threefold rotation about $[111]$ permutes the axes and makes the diagonal elements equal. Hence $D_{ij}=a_c\delta_{ij}$ and

$$\delta E_\Gamma^{(1)}=a_c\operatorname{Tr}\boldsymbol\varepsilon=0 .$$

So two facts are needed: the screw has no dilatation, and cubic symmetry forbids a linear response of this edge to shear. The argument does not apply to the degenerate valence-band edge, which shear can split.

**What survives at L**

Selecting one L valley, with unit axis $\mathbf n$, lowers the symmetry. The threefold rotation about $\mathbf n$ remains. Elements of $D$ joining $\mathbf n$ to the perpendicular plane form an in-plane vector, which cannot survive a $120^\circ$ rotation. The traceless symmetric part within that plane turns through twice the angle, $240^\circ$, and also vanishes. What remains is

$$D=\Xi_d\,I+\Xi_u\,\mathbf n\mathbf n,\qquad
\delta E=\Xi_d\operatorname{Tr}\boldsymbol\varepsilon+
\Xi_u\,\mathbf n\cdot\boldsymbol\varepsilon\cdot\mathbf n .$$

The local rotation does not enter: a valley turns with its crystal, and a rigid turn costs no band energy. In the algebra, the antisymmetric part $\boldsymbol\omega$ of the displacement gradient gives $\mathbf n\cdot\boldsymbol\omega\cdot\mathbf n=0$.

Insert the screw strain. Its two dyads contribute equally:

$$\mathbf n_i\cdot\boldsymbol\varepsilon\cdot\mathbf n_i
=\frac{b}{4\pi r}\,2(\mathbf n_i\cdot\mathbf t)
(\mathbf n_i\cdot\hat{\boldsymbol\varphi}),$$

$$\boxed{\delta E_i=\frac{\Xi_u b}{2\pi r}
(\mathbf n_i\cdot\mathbf t)(\mathbf n_i\cdot\hat{\boldsymbol\varphi})}$$

Replacing $\mathbf n_i$ by $-\mathbf n_i$ changes nothing, as it should, because both label the same L valley.

In this isotropic field a valley is unshifted if its axis is perpendicular or parallel to the line. For the four axes the diagonal elements of $\sum_i\mathbf n_i\mathbf n_i$ are $4/3$, and the off-diagonal signs cancel in pairs. Thus

$$\sum_i\delta E_i=\tfrac43\Xi_u\operatorname{Tr}\boldsymbol\varepsilon=0 .$$

The shear splits the valleys and leaves their mean energy fixed at this order.

**The $[110]$ line**

Choose a right-handed frame:

$$\mathbf t=\frac{[110]}{\sqrt2},\qquad
\hat{\mathbf x}=[001],\qquad
\hat{\mathbf y}=\mathbf t\times\hat{\mathbf x}=\frac{[1\bar10]}{\sqrt2},$$

with $\hat{\boldsymbol\varphi}=-\sin\varphi\,\hat{\mathbf x}+\cos\varphi\,\hat{\mathbf y}$. For $\mathbf n=[111]/\sqrt3$,

$$\mathbf n\cdot\mathbf t=\frac{2}{\sqrt6}=\sqrt{\tfrac23},\quad
\mathbf n\cdot\hat{\mathbf x}=\frac1{\sqrt3},\quad
\mathbf n\cdot\hat{\mathbf y}=0,\quad
\mathbf n\cdot\hat{\boldsymbol\varphi}=-\frac{\sin\varphi}{\sqrt3}.$$

The product of the two factors is $-(\sqrt2/3)\sin\varphi$. For $[11\bar1]$, the projection on $\hat{\mathbf x}$ changes sign while that on $\mathbf t$ does not. The other two axes have $\mathbf n\cdot\mathbf t=0$. Therefore

$$\delta E_{[111]}=-\frac{\sqrt2\,\Xi_u b}{6\pi r}\sin\varphi
=-\delta E_{[11\bar1]},\qquad
\delta E_{[\bar111]}=\delta E_{[1\bar11]}=0 .$$

The sign has a simple meaning. At $\varphi=90^\circ$, $\hat{\boldsymbol\varphi}=-[001]$, so the crystal is stretched along $\mathbf t-[001]$. This direction is close to $[11\bar1]$, whose valley rises when $\Xi_u>0$. The $[111]$ axis is compressed and its valley falls. On the other side of the line, or for the opposite Burgers vector, the two exchange roles. At $\varphi=0$ and $180^\circ$ all four shifts vanish, although the shear itself does not.

**A second orientation**

For a line along $[111]$, the parallel valley has $\mathbf n\cdot\hat{\boldsymbol\varphi}=0$ and does not move. Each of the others has $\mathbf n\cdot\mathbf t=1/3$ and a perpendicular component of length $\sqrt{1-1/9}=2\sqrt2/3$. If that component points at azimuth $\varphi_k$, its projection on $\hat{\boldsymbol\varphi}$ is $-(2\sqrt2/3)\sin(\varphi-\varphi_k)$, so

$$\delta E_k=-\frac{\sqrt2\,\Xi_u b}{9\pi r}\sin(\varphi-\varphi_k).$$

The three $\varphi_k$ are $120^\circ$ apart, and the shifts again sum to zero. This is a geometrical comparison within isotropic elasticity; $b$ must be the Burgers length of the line in question.

**Numbers for germanium**

I use rough typical values: $a=0.566$ nm and $\Xi_u=16$ eV. For a Burgers vector $\tfrac a2[110]$, $b=a/\sqrt2=0.400$ nm. At $r=10$ nm along $[1\bar10]$, so $\varphi=90^\circ$, the tensor shear is

$$\frac{b}{4\pi r}=\frac{0.400}{4\pi\times10}=0.0032,$$

and the shift is

$$\delta E_{[111]}=-\frac{\sqrt2\times16\times0.400}{6\pi\times10}\ \text{eV}
=-48\ \text{meV}.$$

The $[11\bar1]$ valley rises by 48 meV and the other two stay put. In this isotropic model of an undissociated line, the magnitude along this direction is 96 meV at 5 nm (where the core splitting discussed below matters most), 24 meV at 20 nm and 9.6 meV at 50 nm. It equals $k_BT=25.85$ meV at $0.480/0.02585=18.6$ nm, for 300 K.

The four valleys have equal densities of states. If the electrons are in local equilibrium and non-degenerate, the population of each is proportional to $e^{-\delta E_i/k_BT}$. At 10 nm this puts about 75% in $[111]$, 2% in $[11\bar1]$ and 12% in each unshifted valley. For $10^{16}$ cm$^{-3}$ electrons, the fugacity measured from the lowered edge is 0.006, so Boltzmann statistics are adequate when no further potential is present.

**What changes these values**

*Elastic anisotropy.* Isotropy is a poor approximation for the size of this shear. Write $\mathbf e_i$ for the cube axes. The strain associated with $\varepsilon_{yz}$ is

$$\hat{\mathbf y}\mathbf t+\mathbf t\hat{\mathbf y}
=\mathbf e_1\mathbf e_1-\mathbf e_2\mathbf e_2,$$

so $\sigma_{yz}=(C_{11}-C_{12})\varepsilon_{yz}$. The $xz$ part contains only cube-axis shears, so $\sigma_{xz}=2C_{44}\varepsilon_{xz}$. Force balance along the line becomes

$$C_{44}\partial_x^2w+\tfrac12(C_{11}-C_{12})\partial_y^2w=0 .$$

Let $A=2C_{44}/(C_{11}-C_{12})$. Rescaling $y$ by $\sqrt A$ restores Laplace's equation, and the solution is

$$w=\frac b{2\pi}\operatorname{atan2}(\sqrt A\,y,x),\qquad
\partial_xw\big|_{x=0,\,y=r}=-\frac{b}{2\pi\sqrt A\,r}.$$

The displacement is still along $\mathbf t$ and independent of $z$, so the dilatation remains zero. With rough constants $C_{11},C_{12},C_{44}=129,48,67$ GPa, $A=1.65$. At the example point the $[111]$ shift becomes $-37$ meV, which is 22% smaller in magnitude than the isotropic value.

*Dissociation.* The screw can split in a $(1\bar11)$ plane:

$$\tfrac a2[110]\rightarrow\tfrac a6[21\bar1]+\tfrac a6[121].$$

Subtracting half the total Burgers vector from the first partial leaves $\tfrac a{12}[1\bar1\bar2]$, an edge component of length $b_e=0.1155$ nm. The second partial has the opposite one.

Let $x'$ run along the edge component and $y'$ along the glide-plane normal, with $(x',y',\mathbf t)$ right-handed. An edge dislocation has

$$u_{x'}=\frac{b_e}{2\pi}\left[\varphi'+\frac{x'y'}{2(1-\nu)r^2}\right],$$

$$u_{y'}=-\frac{b_e}{2\pi}\left[\frac{1-2\nu}{4(1-\nu)}\ln r^2
+\frac{x'^2-y'^2}{4(1-\nu)r^2}\right],$$

where $\nu$ is Poisson's ratio. The circuit jump is $b_e$, from the $\varphi'$ term. Hooke's law gives the stresses

$$\sigma_{rr}=\sigma_{\varphi\varphi}=-\frac{D_e\sin\varphi'}{r},\qquad
\sigma_{r\varphi}=\frac{D_e\cos\varphi'}{r},\qquad
D_e=\frac{\mu b_e}{2\pi(1-\nu)} .$$

They satisfy both equilibrium equations: the radial terms are $D_e\sin\varphi'(1-1)/r^2=0$ and the azimuthal ones $D_e\cos\varphi'(-1-1+2)/r^2=0$. The force on a circle around the line also vanishes, since its $y'$ component is $D_e\int_0^{2\pi}(\cos^2\varphi'-\sin^2\varphi')\,d\varphi'=0$ and its $x'$ component is $-2D_e\int_0^{2\pi}\sin\varphi'\cos\varphi'\,d\varphi'=0$. This last check matters, because a line force along $y'$ would add a dilatation of its own. The divergence of the displacement is

$$\frac{b_ey'}{2\pi r^2}\left[-1+\frac{1}{2(1-\nu)}-\frac{1-2\nu}{2(1-\nu)}\right]
=-K\frac{y'}{r^2},\quad
K=\frac{b_e(1-2\nu)}{2\pi(1-\nu)} .$$

In the bracket, $-1$ comes from $\varphi'$, the last term from the logarithm, and the middle term from the two rational functions together.

Place opposite edge components at $x'=\pm d/2$. For $r\gg d$,

$$\operatorname{Tr}\boldsymbol\varepsilon\simeq
-Ky'\left[\frac1{r^2-x'd}-\frac1{r^2+x'd}\right]
\simeq-\frac{Kd}{r^2}\sin2\varphi' .$$

Exchanging the partials reverses the sign. Dissociation thus restores a dilatation that is first order in the Burgers vector, though it falls as $1/r^2$. With $\nu=0.20$, $d=4$ nm and $a_c=-8$ eV, all rough, the largest Γ shift at 10 nm is 4.4 meV. The part of the L shifts that differs between valleys changes by at most 8.7 meV over all azimuths and both orders of the partials.

*Charge.* A charged core adds an energy common to all valleys. Integrating screened point charges along the line, with $f$ electrons per length $b$, gives

$$U=\frac{fe^2}{4\pi\epsilon b}\int_{-\infty}^{\infty}
\frac{e^{-\sqrt{r^2+z^2}/\lambda}}{\sqrt{r^2+z^2}}\,dz
=\frac{fe^2}{2\pi\epsilon b}K_0(r/\lambda).$$

Here $\epsilon$ is the permittivity, $\lambda$ the Debye length and $K_0$ the modified Bessel function. For an assumed $f=0.02$, relative permittivity 16 and $\lambda=48$ nm, $U=15$ meV at 10 nm. The integral smears the charges into a continuous line, although their mean spacing $b/f$ is 20 nm, so this is an average along the line. Extrapolated linearly, $f=0.062$ would match the 48 meV valley shift, but that energy exceeds $k_BT$ and linear screening is then unreliable. Charge can therefore scatter Γ electrons even when the strain does not.

*Second order and quantum motion.* At 10 nm the finite-strain scale at Γ is $|a_c|b^2/(8\pi^2r^2)=0.16$ meV. An interband scale, $(\Xi_u\varepsilon_{\varphi z})^2/(1\ \text{eV})$, is 2.6 meV. These are estimates of size, not calculated shifts.

The boxed result is a local band-edge energy, not a bound-state level. With rough masses $m_l=1.6\,m_e$ and $m_t=0.08\,m_e$, the kinetic scale $\hbar^2/(2mr^2)$ for the $[111]$ valley is 4.8 meV along $[1\bar10]$ and 3.3 meV along $[001]$. That is small beside 48 meV, but it grows as $1/r^2$ while the shift grows as $1/r$, so the local picture worsens towards the core.

**Using the result for real layers**

The germanium parameters are ordinary in size, but $10^{16}$ cm$^{-3}$ is light doping compared with contacts. In germanium the conduction minimum is at L, so the Γ result matters more directly for III-V channels whose electrons occupy Γ.

In zinc blende you should also ask about piezoelectricity. For the $[110]$ screw, the strain written above has $\varepsilon_{12}=0$ and $\varepsilon_{23}=\varepsilon_{13}=\varepsilon_{xz}/\sqrt2$. With $P_1=2e_{14}\varepsilon_{23}$ and its cyclic partners, $\mathbf P=2e_{14}\varepsilon_{xz}\mathbf t$. This does not vary along $\mathbf t$, so $\nabla\cdot\mathbf P=0$ and there is no bulk piezoelectric charge. This holds for the undissociated screw: the edge components of separated partials do produce bulk piezoelectric charge. With rough GaAs constants ($C_{11},C_{12},C_{44}=119,54,60$ GPa, $|e_{14}|=0.16$ C/m$^2$, relative permittivity 12.9), the same partials and $d=4$ nm, the unscreened potential of this bulk charge alone reaches about 4 mV at 10 nm. It falls as $1/r$, so it matches the dilatational Γ shift there and outlasts it farther out. A free surface cutting the line is also outside this argument.

The assumption to check first is the pure screw character. A $60^\circ$ dislocation has edge component $b\sin60^\circ$. Using the edge formula with the same $\nu$ and $a_c$, its largest Γ shift at 10 nm is

$$8\ \text{eV}\times\frac{0.400\sin60^\circ}{2\pi\times10}
\times\frac{0.60}{0.80}\simeq33\ \text{meV}.$$

This is the deformation-potential part only; in zinc blende the piezoelectric bulk charge of the edge component adds a potential of similar size, about 25 mV unscreened for GaAs-like constants. So in isotropic elasticity the zero belongs to the screw part, not to dislocations in general. Cubic anisotropy preserves it for the $[110]$ screw, but not for every line direction. A $[111]$ screw in an anisotropic cubic crystal also displaces material perpendicular to the line, which gives a dilatation falling as $1/r$. With the germanium elastic constants above and the same $b$ and $a_c$, its largest Γ shift at 10 nm is about 4 meV, and the L valley parallel to the line is no longer exactly unshifted. The value $b=0.400$ nm serves only for comparison: the shortest lattice vector along $[111]$ has length $a\sqrt3=0.98$ nm, which raises the Γ shift to about 10 meV.

The numerical output below gives the inputs and the values for the $[110]$ screw.

## Values computed for the example and the checks

```
Lattice constant (rough Ge): 0.566 nm
Burgers length b: 0.4002 nm
Xi_u (rough): 16.0 eV
Gamma deformation potential a_c (rough): -8.0 eV
Masses m_l, m_t (rough): 1.60, 0.08 m_e
Temperature: 300 K; kT: 25.85 meV
Electron density: 1.0e+16 cm^-3
Example distance along [1-10]: 10.0 nm
Tensor shear strain magnitude: 0.00318
Gamma first-order shift magnitude: 0.0000 meV
L [111]: n.t = 0.8165, shift = -48.04 meV, population = 0.7484
L [11-1]: n.t = 0.8165, shift = 48.04 meV, population = 0.0182
L [-111]: n.t = 0.0000, shift = 0.00 meV, population = 0.1167
L [1-11]: n.t = 0.0000, shift = 0.00 meV, population = 0.1167
Shift times distance at phi=90 deg: 0.4804 eV nm
Shift magnitude at 5 nm: 96.09 meV
Shift magnitude at 20 nm: 24.02 meV
Shift magnitude at 50 nm: 9.61 meV
Radius where shift equals kT: 18.58 nm
C11, C12, C44 (rough): 129, 48, 67 GPa
Elastic anisotropy 2C44/(C11-C12): 1.654
L [111] shift with anisotropy: -37.35 meV
Partial separation (rough): 4.0 nm
Poisson ratio (rough): 0.20
Edge part of each partial: 0.1155 nm
Largest Gamma shift from partials: 4.42 meV
Largest relative L change from partials: 8.67 meV
Relative permittivity (rough): 16.0
Debye length: 47.81 nm
Assumed charge per length b: 0.020 e
Common line-charge energy: 15.38 meV
Charge per b matching L shift (linear): 0.062 e
Second-order Gamma strain scale: 0.162 meV
Interband energy denominator (round): 1.0 eV
Second-order interband scale: 2.60 meV
Kinetic scale along [1-10], L [111]: 4.76 meV
Kinetic scale along [001], L [111]: 3.25 meV
Conduction density of states: 1.016e+19 cm^-3
Local fugacity of lowest valley: 0.00631
```
